# Gap narrowing by a dilute electron–hole gas in GaAs: verification in Python

```python
"""
Band-gap narrowing by a dilute electron-hole gas in static GW (COHSEX).
Result under test: gap shift = -e^2 kappa/(4 pi eps), kappa^2 = 2 n e^2/(eps kT),
hence |shift| ~ sqrt(n/T).  n = density of electrons = density of holes,
eps = eps0*eps_r, kappa = inverse Debye length, lam = thermal wavelength
sqrt(2 pi hbar^2/(m kT)).  Internal units: eV, nm; densities enter in cm^-3.
The full static calculation uses Fermi statistics, the wave-vector dependent
polarization and screened exchange with the free carriers.  It neglects the
finite range of the filled-band density matrix.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import dawsn, expit

COUL = const.e / (4 * np.pi * const.epsilon_0) * 1e9      # e^2/(4 pi eps0), eV nm
HB2 = const.hbar**2 / (const.m_e * const.e) * 1e18        # hbar^2/m0, eV nm^2
KB = const.k / const.e                                  # eV/K
RYD = const.value("Rydberg constant times hc in eV")
EPS_S, EPS_INF, M_E, M_H = 12.9, 10.9, 0.067, 0.5         # rough GaAs values
E_LO = 0.036                                            # rough LO phonon, eV
N_REF, T_REF = 1e15, 300.0
X_MAX = 7.0                                             # cutoff of scaled momentum


def unit_gauss(number):
    nodes, weights = np.polynomial.legendre.leggauss(number)
    return 0.5 * (nodes + 1), 0.5 * weights


def wavelength(mass, temp):
    return np.sqrt(2 * np.pi * HB2 / (mass * KB * temp))


def inverse_debye(n_cm, temp, eps=EPS_S):
    return np.sqrt(4 * np.pi * COUL / eps * 2 * n_cm * 1e-21 / (KB * temp))


def debye_narrowing(n_cm, temp, eps=EPS_S):
    return COUL * inverse_debye(n_cm, temp, eps) / eps


def reduced_mu(n_cm, temp, mass):
    """Chemical potential over kT from the density, Fermi statistics."""
    u, w = unit_gauss(200)
    x = X_MAX * u
    lam = wavelength(mass, temp)

    def mismatch(eta):
        total = np.sum(X_MAX * w * x**2 * expit(eta - x**2))
        return np.log(8 / (np.sqrt(np.pi) * lam**3) * total / (n_cm * 1e-21))
    return brentq(mismatch, -40, 10, xtol=1e-12)


def polarization_ratio(q, n_cm, temp, mass, eta, nk):
    """Static polarization times kT/n: integral over occupied momenta."""
    lam = wavelength(mass, temp)
    y = (q * lam / (4 * np.sqrt(np.pi)))[:, None]
    u, w = unit_gauss(nk)
    split = np.minimum(y, X_MAX)
    total = 0.0
    for x, jac in ((split * (1 - u**2), split * 2 * u),
                   (split + (X_MAX - split) * u**2, (X_MAX - split) * 2 * u)):
        log_term = np.log((x + y) / (np.abs(x - y) + 1e-300))
        total = total + np.sum(w * jac * x * expit(eta - x**2) * log_term, axis=1)
    return 2 * total / (np.sqrt(np.pi) * lam**3 * y[:, 0] * n_cm * 1e-21)


def static_gw(n_cm, temp, eps=EPS_S, m_h=M_H, nq=240, nk=240):
    """Return |Delta W(0)|, electron exchange, hole exchange (all eV)."""
    kappa = inverse_debye(n_cm, temp, eps)
    u, w = unit_gauss(nq)
    theta = 0.5 * np.pi * u
    q = kappa * np.tan(theta)
    dq = 0.5 * np.pi * w * kappa / np.cos(theta)**2
    screening, occupations = 0.0, []
    for mass in (M_E, m_h):
        eta = reduced_mu(n_cm, temp, mass)
        ratio = polarization_ratio(q, n_cm, temp, mass, eta, nk)
        screening = screening + 0.5 * kappa**2 * ratio
        lam = wavelength(mass, temp)
        occupations.append(expit(eta - (lam * q)**2 / (4 * np.pi)))
    pref = 2 * COUL / (np.pi * eps)
    hole_term = pref * np.sum(dq * screening / (q**2 + screening))
    exch = [pref * np.sum(dq * q**2 * f / (q**2 + screening)) for f in occupations]
    return hole_term, exch[0], exch[1]


# --- Test: filled band plus smooth Delta W moves the edges by +-|Delta W(0)|/2
N_SITE = 800
site = np.arange(N_SITE)
ham = np.diag(np.where(site % 2 == 0, -0.5, 0.5))
ham[site, (site + 1) % N_SITE] = -1.0
ham[(site + 1) % N_SITE, site] = -1.0
_, vec = np.linalg.eigh(ham)
filled = vec[:, :N_SITE // 2]
density_matrix = filled @ filled.T
separation = np.abs(site[:, None] - site[None, :])
separation = np.minimum(separation, N_SITE - separation).astype(float)
chain = []
for kap in (0.01, 0.005):
    safe = np.where(separation == 0, 1.0, separation)
    delta_w = np.where(separation == 0, -kap, np.expm1(-kap * safe) / safe)
    sigma = -density_matrix * delta_w + 0.5 * np.diag(np.diag(delta_w))
    top, bottom = vec[:, N_SITE // 2 - 1], vec[:, N_SITE // 2]
    chain.append((top @ sigma @ top / kap, bottom @ sigma @ bottom / kap))
    assert abs(chain[-1][0] - 0.5) < 2 * kap
    assert abs(chain[-1][1] + 0.5) < 2 * kap
chain_gap = [c - v for v, c in chain]
assert abs((chain_gap[0] + 1) / (chain_gap[1] + 1) - 2) < 0.1

# --- Test: polarization against the Boltzmann closed form and its q -> 0 limit
n_low = 1e13
lam_e, lam_h = wavelength(M_E, T_REF), wavelength(M_H, T_REF)
q_test = np.array([1e-3, 0.1, 0.4, 1.0, 2.0])
y_test = q_test * lam_e / (4 * np.sqrt(np.pi))
ratio_test = polarization_ratio(q_test, n_low, T_REF, M_E,
                                reduced_mu(n_low, T_REF, M_E), 240)
assert np.max(np.abs(ratio_test / (dawsn(y_test) / y_test) - 1)) < 3e-4
assert abs(ratio_test[0] - 1) < 3e-4

# --- Test: Debye limit, finite-wavelength correction and carrier exchange
kap_low = inverse_debye(n_low, T_REF)
low = static_gw(n_low, T_REF)
low_ratio = low[0] / debye_narrowing(n_low, T_REF)
assert abs(low_ratio - (1 - kap_low * (lam_e + lam_h) / 16)) < 2e-4
for value, lam in ((low[1], lam_e), (low[2], lam_h)):
    formula = COUL * n_low * 1e-21 * lam**2 / EPS_S * (1 - kap_low * lam / 2)
    assert abs(value / formula - 1) < 1e-3

# --- Test: square-root law from the full static calculation at low density
full = lambda n, t: sum(static_gw(n, t))
slope_n_low = np.log(full(2 * n_low, T_REF) / full(n_low, T_REF)) / np.log(2)
slope_t_low = np.log(full(n_low, 2 * T_REF) / full(n_low, T_REF)) / np.log(2)
assert abs(slope_n_low - 0.5) < 3e-3 and abs(slope_t_low + 0.5) < 3e-3

# --- Test: derivative of the ring free energy gives the same pair energy
kT = KB * T_REF
kappa = inverse_debye(N_REF, T_REF)
lead = debye_narrowing(N_REF, T_REF)
u, w = unit_gauss(300)
q_grid = kappa * np.tan(0.5 * np.pi * u)
dq_grid = 0.5 * np.pi * w * kappa / np.cos(0.5 * np.pi * u)**2


def ring_free_energy(n_cm):
    x = inverse_debye(n_cm, T_REF)**2 / q_grid**2
    return kT / (4 * np.pi**2) * np.sum(dq_grid * q_grid**2 * (np.log1p(x) - x))


step = 0.01 * N_REF
pair_mu = (ring_free_energy(N_REF + step) - ring_free_energy(N_REF - step)) \
    / (2 * step * 1e-21)
assert abs(ring_free_energy(N_REF) / (-kT * kappa**3 / (12 * np.pi)) - 1) < 1e-4
assert abs(pair_mu / (-lead) - 1) < 1e-4

# --- Test: thermal variance of the potential energy from the cost of each mode
bare = 4 * np.pi * COUL / EPS_S / q_grid**2
charge_var = kT / (bare + kT / (2 * N_REF * 1e-21))
variance = np.sum(dq_grid * q_grid**2 * bare**2 * charge_var) / (2 * np.pi**2)
assert abs(variance / (kT * lead) - 1) < 1e-4

# --- Ground-state excitons per free pair by mass action, unscreened binding;
# excited bound states are not counted; free relative motion by quadrature
mu_red = M_E * M_H / (M_E + M_H)
bind = RYD * mu_red / EPS_S**2
states = quad(lambda k: k**2 * np.exp(-HB2 * k**2 / (2 * mu_red * kT)),
              0, 5)[0] / (2 * np.pi**2)
assert abs(states * (lam_e**2 + lam_h**2)**1.5 - 1) < 1e-6
exciton_ratio = N_REF * 1e-21 / states * np.exp(bind / kT)

# --- Worked example and convergence
coh, ex_e, ex_h = static_gw(N_REF, T_REF)
total = coh + ex_e + ex_h
coarse = sum(static_gw(N_REF, T_REF, nq=120, nk=120))
assert abs(coarse / total - 1) < 1e-3
slope_n = np.log(full(1.1 * N_REF, T_REF) / full(N_REF / 1.1, T_REF)) / np.log(1.21)
slope_t = np.log(full(N_REF, 1.1 * T_REF) / full(N_REF, T_REF / 1.1)) / np.log(1.21)
other_hole = sum(static_gw(N_REF, T_REF, m_h=0.35))
plasmon = np.sqrt(HB2 / mu_red * 4 * np.pi * COUL * N_REF * 1e-21 / EPS_S)

print(f"input: eps_r {EPS_S}, m_e {M_E} m0, m_h {M_H} m0 (rough GaAs)")
print(f"input: n = p = {N_REF:.1e} cm^-3, T = {T_REF:.0f} K")
print(f"e^2/(4 pi eps0) = {COUL:.5f} eV nm")
print(f"kT = {1e3*kT:.3f} meV")
print(f"Debye length 1/kappa = {1/kappa:.2f} nm")
print(f"kappa = {kappa:.6f} 1/nm")
print(f"thermal wavelength: electron {lam_e:.2f} nm, hole {lam_h:.2f} nm")
print(f"Debye gap narrowing = {1e3*lead:.4f} meV = {lead:.4e} eV")
print(f"shift of each band edge = {5e2*lead:.4f} meV")
print(f"full static: |Delta W(0)| = {1e3*coh:.4f} meV")
print(f"full static: electron exchange = {1e3*ex_e:.4f} meV")
print(f"full static: hole exchange = {1e3*ex_h:.4f} meV")
print(f"full static gap narrowing = {1e3*total:.4f} meV")
print(f"full/Debye - 1 = {100*(total/lead-1):.2f} %")
print(f"shift on halving both meshes = {1e3*(coarse-total):.1e} meV")
print(f"exponents at {n_low:.0e} cm^-3: n {slope_n_low:.4f}, T {slope_t_low:.4f}")
print(f"exponents at {N_REF:.0e} cm^-3: n {slope_n:.4f}, T {slope_t:.4f}")
for dens in (1e13, 1e14, 1e15, 1e16, 1e17):
    print(f"n {dens:.0e} cm^-3, 300 K: Debye {1e3*debye_narrowing(dens, 300):.4f}, "
          f"full {1e3*full(dens, 300):.4f} meV")
for temp in (150, 300, 450):
    print(f"T {temp} K, 1e15 cm^-3: Debye {1e3*debye_narrowing(1e15, temp):.4f}, "
          f"full {1e3*full(1e15, temp):.4f} meV")
print(f"4n and 4T together: full {1e3*full(4*N_REF, 4*T_REF):.4f} meV (scaling check)")
for kap, gap, edges in zip((0.01, 0.005), chain_gap, chain):
    print(f"chain, kappa*spacing {kap}: gap shift/|Delta W(0)| = {gap:.5f}, "
          f"valence {edges[0]:+.5f}, conduction {edges[1]:+.5f}")
print(f"pair energy from ring free energy = {1e3*pair_mu:.4f} meV")
print(f"rise of np at fixed quasi-Fermi splitting = {100*np.expm1(lead/kT):.2f} %")
print(f"degeneracy n lam^3/2: electron {N_REF*1e-21*lam_e**3/2:.5f}, "
      f"hole {N_REF*1e-21*lam_h**3/2:.5f}")
print(f"coupling e^2 kappa/(4 pi eps kT) = {lead/kT:.4f}")
print(f"carriers of both signs in a Debye sphere = "
      f"{2*N_REF*1e-21*4*np.pi/3/kappa**3:.2f}")
print(f"rms thermal potential energy = {1e3*np.sqrt(variance):.3f} meV")
print(f"exciton binding (model) = {1e3*bind:.2f} meV")
print(f"ground-state exciton/free pair ratio (unscreened binding) = {100*exciton_ratio:.2f} %")
print(f"plasmon {1e3*plasmon:.2f} meV, LO phonon {1e3*E_LO:.0f} meV (rough input)")
print(f"Debye narrowing with eps_r {EPS_INF} (high frequency) = "
      f"{1e3*debye_narrowing(N_REF, T_REF, EPS_INF):.4f} meV")
print(f"full narrowing with m_h 0.35 m0 = {1e3*other_hole:.4f} meV")
print("tests ok")
```

Output:

```
input: eps_r 12.9, m_e 0.067 m0, m_h 0.5 m0 (rough GaAs)
input: n = p = 1.0e+15 cm^-3, T = 300 K
e^2/(4 pi eps0) = 1.43996 eV nm
kT = 25.852 meV
Debye length 1/kappa = 95.99 nm
kappa = 0.010417 1/nm
thermal wavelength: electron 16.63 nm, hole 6.09 nm
Debye gap narrowing = 1.1628 meV = 1.1628e-03 eV
shift of each band edge = 0.5814 meV
full static: |Delta W(0)| = 1.1458 meV
full static: electron exchange = 0.0283 meV
full static: hole exchange = 0.0040 meV
full static gap narrowing = 1.1781 meV
full/Debye - 1 = 1.31 %
shift on halving both meshes = 6.7e-08 meV
exponents at 1e+13 cm^-3: n 0.5009, T -0.5002
exponents at 1e+15 cm^-3: n 0.5055, T -0.4973
n 1e+13 cm^-3, 300 K: Debye 0.1163, full 0.1165 meV
n 1e+14 cm^-3, 300 K: Debye 0.3677, full 0.3694 meV
n 1e+15 cm^-3, 300 K: Debye 1.1628, full 1.1781 meV
n 1e+16 cm^-3, 300 K: Debye 3.6772, full 3.7841 meV
n 1e+17 cm^-3, 300 K: Debye 11.6283, full 11.8170 meV
T 150 K, 1e15 cm^-3: Debye 1.6445, full 1.6569 meV
T 300 K, 1e15 cm^-3: Debye 1.1628, full 1.1781 meV
T 450 K, 1e15 cm^-3: Debye 0.9494, full 0.9622 meV
4n and 4T together: full 1.1878 meV (scaling check)
chain, kappa*spacing 0.01: gap shift/|Delta W(0)| = -0.98842, valence +0.49421, conduction -0.49421
chain, kappa*spacing 0.005: gap shift/|Delta W(0)| = -0.99414, valence +0.49707, conduction -0.49707
pair energy from ring free energy = -1.1628 meV
rise of np at fixed quasi-Fermi splitting = 4.60 %
degeneracy n lam^3/2: electron 0.00230, hole 0.00011
coupling e^2 kappa/(4 pi eps kT) = 0.0450
carriers of both signs in a Debye sphere = 7.41
rms thermal potential energy = 5.483 meV
exciton binding (model) = 4.83 meV
ground-state exciton/free pair ratio (unscreened binding) = 0.67 %
plasmon 1.35 meV, LO phonon 36 meV (rough input)
Debye narrowing with eps_r 10.9 (high frequency) = 1.4971 meV
full narrowing with m_h 0.35 m0 = 1.1789 meV
tests ok
```
